# Vacancy-Enhanced Oxidation of Heavily n-Type Silicon: A Misleading Square Law

## Problem

A (111) silicon surface, uniformly doped with \(N=3\times10^{20}\ \mathrm{cm^{-3}}\) donors, is oxidized in dry oxygen at 900 °C, where \(k_BT=0.1011\) eV. All donors are taken as ionized. The band gap is \(E_g=0.8102\) eV, and the density-of-states masses are \(m_n=1.1\,m_e\) and \(m_p=1.2\,m_e\).

A vacancy can be in the charge states \(+,0,-,=\). Successive states are equally abundant when the Fermi energy \(E_F\) equals \(E_+\) (for \(+/0\)), \(E_-\) (for \(0/-\)) or \(E_=\) (for \(-/=\)). Measured from the valence edge,
\[
E_+=0.350,\qquad E_-=E_g-0.57=0.240,\qquad E_= =E_g-0.12=0.690\ \text{eV}.
\]

Lightly doped silicon has the linear rate constant \((B/A)_i=15\) nm/h and the parabolic constant \(B=4000\ \mathrm{nm^2/h}\). In the Ho-Plummer model a fraction
\[
\gamma=2600\,\exp(-1.10\ \text{eV}/k_BT)=0.0489
\]
of the intrinsic linear rate is assisted by vacancies. These inputs are rough typical values for silicon, and the gap comes from a fit extrapolated to process temperature.

Find (a) the total vacancy concentration relative to intrinsic silicon, (b) the linear rate constant, (c) the donor density at which the linear rate doubles, and (d) the oxide thickness after 2 h, starting from 20 nm, for light and heavy doping.

## A tempting solution

The intrinsic carrier density is \(n_i=4.35\times10^{18}\ \mathrm{cm^{-3}}\) and the electron density is \(n=3.00\times10^{20}\ \mathrm{cm^{-3}}\), so \(n/n_i=69.0\). In such strongly n-type material most vacancies hold two extra electrons. Their concentration varies as \(n^2\), so the vacancy concentration rises by
\[
(n/n_i)^2=69.04^2\approx4770 .
\]
Vacancies provide the room that the growing oxide needs, so the linear rate rises by the same factor, to \(4770\times15\ \text{nm/h}\approx72\ \mu\text{m/h}\).

## Where it fails

The carrier densities are right, and so is the statement that most vacancies are doubly negative in the doped crystal. Two later steps are wrong.

First, \((n/n_i)^2\) compares doubly negative vacancies with doubly negative vacancies. The question compares totals, and in intrinsic silicon the doubly negative state is a small part of the total. The final population has been divided by the wrong initial one.

Second, making the rate proportional to the vacancy concentration amounts to setting \(\gamma=1\). Here about 95% of the intrinsic reaction proceeds without vacancies, and that part is not multiplied.

## Solution

### Carriers

For a parabolic conduction band and Boltzmann statistics, with \(\varepsilon\) measured from the band edge,
\[
n=\frac{1}{2\pi^2}\left(\frac{2m_n}{\hbar^2}\right)^{3/2}e^{-(E_g-E_F)/k_BT}\int_0^\infty\sqrt{\varepsilon}\,e^{-\varepsilon/k_BT}\,d\varepsilon .
\]
The integral is \(\tfrac12\sqrt{\pi}\,(k_BT)^{3/2}\). Hence
\[
n=N_c\,e^{-(E_g-E_F)/k_BT},\qquad N_c=2\left(\frac{m_nk_BT}{2\pi\hbar^2}\right)^{3/2}.
\]
Likewise \(p=N_v e^{-E_F/k_BT}\), with \(m_p\) in place of \(m_n\). The numbers are \(N_c=2.24\times10^{20}\) and \(N_v=2.55\times10^{20}\ \mathrm{cm^{-3}}\).

The Fermi energy cancels from the product \(np\), so \(np=n_i^2\) with
\[
n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}=4.35\times10^{18}\ \mathrm{cm^{-3}} .
\]
Setting \(n=p\) gives the intrinsic Fermi energy:
\[
2E_i=E_g+k_BT\ln\frac{N_v}{N_c}
\quad\Rightarrow\quad
E_i=\frac{E_g}{2}+\frac34k_BT\ln\frac{m_p}{m_n}=0.4117\ \text{eV}.
\]
Define
\[
a=e^{(E_F-E_i)/k_BT}.
\]
For Boltzmann carriers \(a=n/n_i\).

Vacancies are taken to be too few to affect charge neutrality, which then reads \(n-p=N\). With \(p=n_i^2/n\) this becomes \(n^2-Nn-n_i^2=0\). The positive root is
\[
n=\frac N2+\sqrt{\frac{N^2}{4}+n_i^2}=3.00\times10^{20}\ \mathrm{cm^{-3}},\qquad a=69.04 .
\]

### (a) Total vacancy concentration

Let the vacancies be dilute and in local equilibrium. Each charge state has a concentration proportional to \(e^{-F/k_BT}\), where \(F\) is its formation energy. A neutral vacancy takes no net charge from the electron reservoir, so its concentration \(C_0\) does not depend on \(E_F\). Adding an electron at level \(E\) changes \(F\) by \(E-E_F\). Therefore
\[
\frac{C_+}{C_0}=e^{(E_+-E_F)/k_BT},\qquad
\frac{C_-}{C_0}=e^{(E_F-E_-)/k_BT},
\]
\[
\frac{C_=}{C_0}=\frac{C_=}{C_-}\frac{C_-}{C_0}=e^{(2E_F-E_--E_=)/k_BT}.
\]
State degeneracies are absorbed in the effective levels.

Substituting \(E_F=E_i+k_BT\ln a\) turns the three ratios into \(c_+/a\), \(c_-a\) and \(c_=a^2\), with
\[
c_+=e^{(E_+-E_i)/k_BT}=0.543,\qquad c_-=e^{(E_i-E_-)/k_BT}=5.455,
\]
\[
c_= =e^{(2E_i-E_--E_=)/k_BT}=0.347 .
\]
At \(a=1\) the four weights sum to \(S=c_++1+c_-+c_= =7.345\). The unknown \(C_0\) cancels between doped and intrinsic silicon:
\[
V(a)=\frac{c_+/a+1+c_-a+c_=a^2}{S}.
\]
The doped weights give
\[
V=\frac{0.008+1+376.6+1654.3}{7.345}=\frac{2031.9}{7.345}\approx277 .
\]

This shows the size of the first error. The doubly negative state contributes \((c_=/S)a^2=0.0473\times4766\approx225\), and the singly negative state contributes about 51. The square law lacked the factor \(c_=/S\), which is the doubly negative share of the intrinsic vacancies.

The exponent is not quite two either. Differentiation gives
\[
\frac{d\ln V}{d\ln a}=\frac{-c_+/a+c_-a+2c_=a^2}{c_+/a+1+c_-a+c_=a^2}=\nu=1.81 .
\]
Each state is weighted by its number of extra electrons, so \(\nu\) is the mean number of extra electrons per vacancy. It tends to 2 as \(a\to\infty\).

One feature of the levels deserves notice: \(E_+\) lies above \(E_-\). For \(E_F<E_+\) positive vacancies outnumber neutral ones, and for \(E_F>E_-\) negative vacancies do. Every Fermi energy meets at least one of these conditions, so the neutral state is never the most abundant. This order arises because \(E_+\) is tied to the valence edge and \(E_-\) to the conduction edge, while the gap used here is small. The sum over states remains valid.

### (b) Linear rate

Let \(C_i^{ox}\) be the oxidant concentration at the interface, and let the reaction flux be \(\kappa C_i^{ox}\). For a very thin oxide and fast gas transfer, \(C_i^{ox}\) equals the solubility \(C^*\). If unit volume of oxide contains \(N_{ox}\) oxidant molecules, then
\[
\frac BA=\frac{\kappa C^*}{N_{ox}} .
\]
The model assumes two parallel reaction channels, one of them proportional to the vacancy concentration \(C_V\):
\[
\kappa=\kappa_0+\kappa_VC_V .
\]
Let \(C_{V,i}\) and \(\kappa_i\) be the intrinsic values, and define \(\gamma=\kappa_VC_{V,i}/\kappa_i\). Then \(\kappa_0=(1-\gamma)\kappa_i\). With \(C_V=VC_{V,i}\),
\[
R\equiv\frac{B/A}{(B/A)_i}=\frac{\kappa}{\kappa_i}=(1-\gamma)+\gamma V=1+\gamma(V-1).
\]
This is the Ho-Plummer formula. Numerically,
\[
R=1+0.0489\times275.6\approx14.5,\qquad \frac BA\approx217\ \text{nm/h}.
\]

The rate is unchanged if \(\gamma=0\) or \(V=1\), and it follows \(V\) in full if \(\gamma=1\). A fraction cannot exceed one. The assumed expression for \(\gamma\) reaches one at about 1350 °C, and above that temperature it has no meaning in this derivation.

### (c) Onset and doubling

For \(N\ll n_i\), the neutrality root gives \(n\approx n_i+N/2\), so \(a\approx1+N/2n_i\). Since \(V(1)=1\), the first-order change of \(V\) is the slope \(\nu\) at \(a=1\) times \(N/2n_i\):
\[
R\approx1+\gamma\,\frac{c_-+2c_=-c_+}{S}\,\frac{N}{2n_i}
=1+0.037\,\frac{N}{2n_i}.
\]
The effect starts linearly in \(N\), with a small coefficient.

Doubling requires \(\gamma(V-1)=1\), or \(V=1+1/\gamma=21.4\). At that point \(c_+/a\) is negligible beside the other terms, which leaves
\[
c_=a^2+c_-a+1=S\left(1+\frac1\gamma\right)=157.5 .
\]
The positive root is
\[
a=\frac{-5.455+\sqrt{5.455^2+4(0.3471)(156.5)}}{2(0.3471)}\approx14.8 .
\]
Neutrality then gives
\[
N=n-p=n_i\left(a-\frac1a\right)\approx6.4\times10^{19}\ \mathrm{cm^{-3}} .
\]

The model gives this sequence at 900 °C:

| \(N\) (cm⁻³) | \(V\) | \(R\) |
|---|---|---|
| \(1\times10^{19}\) | 2.5 | 1.07 |
| \(3\times10^{19}\) | 7.7 | 1.33 |
| \(1\times10^{20}\) | 42 | 3.0 |
| \(3\times10^{20}\) | 277 | 14.5 |

At \(10^{19}\ \mathrm{cm^{-3}}\) vacancies have more than doubled, yet the rate has risen by only 7%, because the unassisted channel still dominates. At the highest doping
\[
\frac{d\ln R}{d\ln a}=\frac{\gamma V}{R}\,\nu=1.70 ,
\]
so a 1% error in \(a\) becomes a 1.7% error in the rate.

### (d) Oxide thickness

Once the oxide has thickness \(x\), the oxidant must diffuse through it. With diffusivity \(D\), the steady-state fluxes balance:
\[
\frac{D(C^*-C_i^{ox})}{x}=\kappa C_i^{ox}
\quad\Rightarrow\quad
C_i^{ox}=\frac{C^*}{1+\kappa x/D}.
\]
Define \(A=2D/\kappa\) and \(B=2DC^*/N_{ox}\), which reproduces the \(B/A\) used above. Then
\[
\frac{dx}{dt}=\frac{\kappa C_i^{ox}}{N_{ox}}=\frac{B/A}{1+2x/A}=\frac{B}{A+2x}.
\]
Separating variables and integrating from \(x_0\) at \(t=0\) gives
\[
x^2+Ax=Bt+x_0^2+Ax_0 .
\]
Doping changes \(\kappa\), and therefore \(A\). The constant \(B\), the starting thickness \(x_0=20\) nm and the time are held fixed in the comparison. Holding \(B\) fixed is an assumption, and it matters for the heavily doped case, which is close to diffusion-limited: a \(B\) larger by 30% would raise the thickness found below from 85 to 95 nm. The starting oxide stands in for the initial fast dry growth, which this law does not describe.

For light doping, \(A=4000/15=266.7\) nm and the right-hand side is \(8000+400+5334=13734\ \mathrm{nm^2}\):
\[
x=\frac{-266.7+\sqrt{266.7^2+4(13734)}}{2}\approx44\ \text{nm}.
\]
For heavy doping, \(A=4000/217.2=18.4\) nm and the right-hand side is \(8000+400+368=8768\ \mathrm{nm^2}\):
\[
x=\frac{-18.4+\sqrt{18.4^2+4(8768)}}{2}\approx85\ \text{nm}.
\]
The newly grown oxide is 24 nm in one case and 65 nm in the other, a ratio of 2.7 although the linear constants differ by a factor of 14.5. Even at the start, with 20 nm present, the growth speeds \(B/(A+2x_0)\) differ only by a factor of \(306.67/58.41\approx5.25\).

An infinitely fast reaction has \(A=0\) and gives \(x=\sqrt{Bt+x_0^2}\approx92\) nm. The tempting solution, with its rate of 72 μm/h, lands practically on this limit. Its linear rate is about 330 times the model's value, but its final thickness is only 8% above the model's 85 nm. A single thickness measured in this regime is therefore a weak test of the linear rate; within this growth law, a short run that starts from a much thinner oxide discriminates better (from 2 nm, after 0.1 h, 20 nm against 14 nm). In real dry oxidation, however, such a run lies in the fast initial regime that the law does not describe, and it would need a separate correction. Shortening the time alone is not enough: starting from 20 nm, the two total thicknesses never differ by more than about 11%, because at short times the oxide already present dominates the total.

## Temperature

With the same doping and the same parameter expressions, \(V\) falls from 277 at 900 °C to 121 at 1000 °C and 58 at 1100 °C. Over the same range \(\gamma\) rises from 0.049 to 0.115 and 0.239. The product \(\gamma(V-1)\) hardly changes, and \(R\) stays between 14.5 and 14.8. This near-cancellation belongs to the chosen parameters and to the Boltzmann form, and is not a general law; with Fermi statistics and the same \(\gamma\), \(R\) falls from 33 to 28 over this range.

## How far the number can be trusted

**Carrier statistics.** Here \(n/N_c=1.34\), so the electrons are degenerate. Let \(z=e^{(E_F-E_g)/k_BT}\). For small \(z\), expanding the Fermi function to second order gives \(n/N_c\approx z-z^2/\sqrt8\). Inverting this for small \(n/N_c\) gives \(\ln z\approx\ln(n/N_c)+n/(\sqrt8N_c)\). The truncated series for \(n\) fails at the present density, but the logarithmic form is still accurate to about 1% in \(z\). Hence
\[
a\approx\frac{n}{n_i}\exp\!\left(\frac{n}{\sqrt8\,N_c}\right).
\]
Numerical integration with Fermi statistics gives \(a=110\) instead of 69, and with \(\gamma\) unchanged \(R\) becomes 33. Heavy doping also lowers the conduction edge. At fixed \(n\) this lowers \(E_F\) relative to vacancy levels that are held fixed, and a drop of 47 meV would cancel the correction. If the levels of the negative states follow the conduction edge instead, nothing cancels and \(R\) stays near 33. Nothing guarantees either the fixed levels or that value of the drop. The Boltzmann form is best regarded as part of the calibrated model: if the statistics are changed, \(\gamma\) must be fitted again. Even then the dependence on doping differs: with Fermi statistics, \(\gamma=0.021\) restores \(R=14.5\) at the present doping but gives \(R=2.1\) instead of 3.0 at \(10^{20}\ \mathrm{cm^{-3}}\).

**Vacancy levels.** Raising or lowering \(E_=\) by 0.05 eV gives \(R=10\) or 21. The same shifts of \(E_-\) give 13 or 16.

**Gap and masses.** Lowering or raising the extrapolated gap by 0.03 eV gives \(R=12.8\) or 16.4. Taking \(m_n=1.2\,m_e\) gives 12.2, and \(m_p=0.81\,m_e\) or \(1.4\,m_e\) gives 17.6 or 13.3. With \(\gamma\) unchanged, these inputs alone move \(R\) by 10 to 20%.

**Pairing.** "Total" here means isolated vacancies summed over charge states. Each donor has four neighbouring sites, so with site density \(N_s=5\times10^{22}\ \mathrm{cm^{-3}}\) and an assumed binding energy \(E_b=1.0\) eV, a dilute estimate gives
\[
\frac{\text{bound pairs}}{\text{isolated vacancies}}\approx\frac{4N}{N_s}e^{E_b/k_BT}\approx470 .
\]
Pairs may thus far outnumber isolated vacancies. The estimate counts only vacancies with a single donor neighbour; if each further donor were bound as strongly, larger clusters would be more numerous still. With a neutral-vacancy formation energy of 3.5 eV, the same dilute estimate would then place about a quarter of the donors in such clusters if the free-donor density is held at its full value, and 12 to 14% once the loss of free donors to the clusters is allowed for, either way against the assumption of full activation; with 4.0 eV the share would be only about 0.2%. Whether they assist oxidation is a separate question, which the levels do not answer.

**Real layers.** The doping corresponds to a very heavily phosphorus-doped layer, near the limit of what can be kept electrically active, and such silicon does oxidize markedly faster than lightly doped silicon. Full activation and uniform doping are assumptions that may fail in such a layer. If half the donors are active, \(R\) falls to 5.0; if donors pile up at the interface to 1.5 times their bulk density and remain active, it rises to about 30. That density lies above the usual equilibrium limit for active phosphorus at 900 °C, roughly \(3.3\times10^{20}\ \mathrm{cm^{-3}}\), where the model gives about 17. Oxidation also injects silicon interstitials, which can remove vacancies; halving the vacancy concentration in the doped silicon gives \(R=7.7\). The run consumes about 29 nm of silicon, while a rough donor diffusivity of \(4\times10^{-14}\ \mathrm{cm^2/s}\) gives a diffusion length of 170 nm. The calculation therefore needs a doped region much deeper than 170 nm. For a shallower layer the surface doping, and with it the enhancement, would fall during the run.

Taken one at a time, these shifts change \(R\) by factors of up to about three; acting together, they can change it by considerably more. The model's result is an enhancement of order ten in the linear rate, conditional on the calibrated \(\gamma\), the Boltzmann form that goes with it, and full activation at the stated doping. The numerical output lists the values with more digits than are quoted here.

## Values computed for the example and the checks

```
Temperature: 900 C
Donor density: 3e+20 cm^-3
DOS masses n, p: 1.1, 1.2 m_e
kT: 0.1011 eV
Band gap: 0.8102 eV
Intrinsic level above Ev: 0.4117 eV
Nc, Nv: 2.239e+20, 2.551e+20 cm^-3
Intrinsic density ni: 4.346e+18 cm^-3
Electron density n: 3.001e+20 cm^-3
n/ni: 69.04
Levels +, -, =: 0.350, 0.240, 0.690 eV above Ev
Depths of -, = below Ec: 0.57, 0.12 eV
Intrinsic weights +,0,-,=: 0.5433 1.0000 5.4551 0.3471
Doped weights +,0,-,=: 0.0078691 1 376.61 1654.3
Weight sums intrinsic, doped: 7.3454, 2031.87
Doped fractions +,0,-,=: 3.87e-06 0.000492 0.185 0.814
Vacancy enhancement V: 276.6
Mean extra electrons per vacancy: 1.814
Gamma prefactor, energy: 2600, 1.10 eV
Gamma: 0.04892
Temperature where gamma = 1: 1350 C
Linear-rate enhancement R: 14.48
Slope d ln R / d ln a: 1.695
Donor density for R = 2: 6.395e+19 cm^-3
Linear rate light, heavy: 15.0, 217.2 nm/h
Parabolic constant B: 4000 nm^2/h
A light, heavy: 266.7, 18.41 nm
Starting oxide, time: 20.0 nm, 2.0 h
Final oxide light, heavy: 44.18, 84.88 nm
Ratio of grown oxide: 2.683
N=1e+19 cm^-3: n/ni=2.675, V=2.488, R=1.073
N=3e+19 cm^-3: n/ni=7.044, V=7.723, R=1.329
N=1e+20 cm^-3: n/ni=23.051, V=42.366, R=3.023
N=3e+20 cm^-3: n/ni=69.038, V=276.618, R=14.482
T=900 C: n/ni=69.04, V=276.62, gamma=0.0489, R=14.48
T=1000 C: n/ni=36.87, V=120.90, gamma=0.1150, R=14.79
T=1100 C: n/ni=21.36, V=58.47, gamma=0.2386, R=14.71
Fermi-statistics activity a: 109.9
R with Fermi statistics, same gamma: 32.88
Conduction-edge drop cancelling this: 47.03 meV
R at half activation: 4.97
R at 1.5 times donor pile-up: 29.5
R with doped vacancies halved: 7.716
R, level - raised/lowered 0.05 eV: 12.88, 15.69
R, level = raised/lowered 0.05 eV: 10.36, 20.93
Pair binding, site density: 1.0 eV, 5.0e+22 cm^-3
Bound pairs per isolated vacancy: 474
Silicon consumed, heavy doping: 28.55 nm
Rough donor diffusivity: 4e-14 cm^2/s
Donor diffusion length sqrt(Dt): 169.7 nm
```
